# Charging Energy of a 50 nm Magnetic Tunnel Junction: a program that tests the result

```python
"""Charging energy of a small magnetic tunnel junction.

Result under test: a disk of radius R with a barrier of thickness d and
relative permittivity eps_r has C = eps0*eps_r*pi*R^2/d and draws C*V^2
from a constant supply V; half is stored, half is heat in the driver.
For a 50 nm diameter, 1.5 nm of MgO and 1 V this is roughly 0.1 fJ.
Also sized: edge field, electrode screening, leakage, noise and wiring.
Material inputs are rough typical values. SI units inside the program.
"""
import numpy as np
from scipy.constants import epsilon_0, e, k, pi
from scipy.integrate import solve_ivp, quad
from scipy.linalg import solve_banded

# Inputs
diameter = 50e-9
thickness = 1.5e-9
voltage = 1.0
eps_r = 9.8
breakdown_field = 1.0e9          # V/m, rough
resistance_area = 500e-12        # ohm m^2, rough low-bias value
pulse = 1e-9
driver_resistance = 1e3
wire_cap_per_length = 0.2e-9     # F/m, rough
wire_length = 10e-6
temperature = 300.0
states_per_ev_atom = 1.5         # both spins, rough iron-like value
lattice_constant = 0.287e-9      # bcc cell with two atoms

# Main estimate
radius = diameter / 2
area = pi * radius**2
cap = epsilon_0 * eps_r * area / thickness
energy = cap * voltage**2
field = voltage / thickness
electrons = cap * voltage / e


def run_circuit(conductance, leak_ratio, duration):
    """Integrate a driver feeding a capacitor with a parallel leak.

    Time is in units of driver resistance times C, voltage in units of V,
    energy in units of C*V^2. Returns capacitor voltage, supply energy
    and driver heat at the end.
    """
    def rates(s, y):
        drop = 1.0 - y[0]
        current = conductance(s, drop) * drop
        return [current - leak_ratio * y[0], current, current * drop]
    sol = solve_ivp(rates, (0.0, duration), [0.0, 0.0, 0.0],
                    method="LSODA", rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y[:, -1]


# Half of the supplied energy is heat for quite different drivers
linear = run_circuit(lambda s, u: 1.0, 0.0, 60.0)
switched = run_circuit(
    lambda s, u: (1 - np.exp(-s / 5)) * (1 + 3 * u**2), 0.0, 60.0)
for final_voltage, supplied, heat in (linear, switched):
    assert abs(final_voltage - 1) < 1e-5
    assert abs(supplied - 1) < 1e-5
    assert abs(heat - 0.5) < 1e-5

# Edge field: integral equation for two coaxial thin disks
gap_ratio = thickness / radius


def disk_ratio(nodes):
    """Capacitance of two disks divided by the uniform-field value."""
    x, w = np.polynomial.legendre.leggauss(nodes)
    kernel = gap_ratio / (gap_ratio**2 + (x[:, None] - x[None, :])**2) / pi
    density = np.linalg.solve(np.eye(nodes) - kernel * w, np.ones(nodes))
    return 2 * gap_ratio * np.dot(w, density) / pi


edge_numeric = disk_ratio(500)
assert abs(edge_numeric - disk_ratio(350)) < 1e-5
edge_formula = 1 + gap_ratio / pi * (np.log(16 * pi / gap_ratio) - 1)
# The next term of the expansion is about 0.004 for this gap ratio
assert abs(edge_numeric - edge_formula) < 0.006

# Electrode screening
atom_density = 2 / lattice_constant**3
states = states_per_ev_atom * atom_density / e      # per joule and m^3
screening = np.sqrt(epsilon_0 / (e**2 * states))
screen_formula = 1 / (1 + 2 * screening * eps_r / thickness)


def screened_ratio(length):
    """Finite-volume solution for metal, barrier, metal; C over ideal C."""
    n_metal, n_barrier = 900, 100
    h_metal = 15 * length / n_metal
    h = np.r_[np.full(n_metal, h_metal),
              np.full(n_barrier, thickness / n_barrier),
              np.full(n_metal, h_metal)]
    eps = np.r_[np.ones(n_metal), np.full(n_barrier, eps_r),
                np.ones(n_metal)]
    sink = np.r_[np.full(n_metal, 1 / length**2), np.zeros(n_barrier),
                 np.full(n_metal, 1 / length**2)]
    bulk = np.r_[np.zeros(n_metal + n_barrier), np.ones(n_metal)]
    link = eps / h
    node_sink = 0.5 * (sink[:-1] * h[:-1] + sink[1:] * h[1:])
    source = 0.5 * ((sink * h * bulk)[:-1] + (sink * h * bulk)[1:])
    source[-1] += link[-1]                  # far end held at one volt
    bands = np.zeros((3, len(source)))
    bands[0, 1:] = -link[1:-1]
    bands[1] = link[:-1] + link[1:] + node_sink
    bands[2, :-1] = -link[1:-1]
    phi = np.r_[0.0, solve_banded((1, 1), bands, source), 1.0]
    return phi[n_metal + n_barrier] - phi[n_metal]


screen_numeric = screened_ratio(screening)
assert abs(screen_numeric - screen_formula) < 1e-3
# Ideal-metal limit returns the uniform-field capacitance
assert abs(screened_ratio(screening / 1000) - 1) < 1e-3

# Leakage during the pulse
leak_resistance = resistance_area / area
leak_energy = voltage**2 * pulse / leak_resistance
equal_time = epsilon_0 * eps_r * resistance_area / thickness
equal_ra = pulse * thickness / (epsilon_0 * eps_r)
leaky = run_circuit(lambda s, u: 1.0, driver_resistance / leak_resistance,
                    pulse / (driver_resistance * cap))
total_simulated = leaky[1] * energy
# The driver takes a share of the voltage of about 0.4 percent
assert abs(total_simulated / (energy + leak_energy) - 1) < 0.01
short = run_circuit(lambda s, u: 1.0, driver_resistance / leak_resistance,
                    equal_time / (driver_resistance * cap))
assert abs(short[1] / 2 - 1) < 0.01

# Thermal voltage noise from a Boltzmann average
noise = np.sqrt(k * temperature / cap)
unit = 1e-3


def weight(v):
    return np.exp(-0.5 * cap * (v * unit)**2 / (k * temperature))


mean_square = (quad(lambda v: v**2 * weight(v), -80, 80, points=[0])[0]
               / quad(weight, -80, 80, points=[0])[0])
assert abs(np.sqrt(mean_square) * unit / noise - 1) < 1e-6

# Wiring
wire_energy = wire_cap_per_length * wire_length * voltage**2
equal_length = cap / wire_cap_per_length

# The stated size survives the edge and screening corrections
for factor in (1.0, edge_numeric, screen_numeric):
    assert 0.05e-15 < energy * factor < 0.2e-15
assert field < breakdown_field

print("INPUTS (material values are rough)")
print(f"disk diameter                     {diameter*1e9:.0f} nm")
print(f"barrier thickness                 {thickness*1e9:.1f} nm")
print(f"voltage                           {voltage:.1f} V")
print(f"relative permittivity of MgO      {eps_r:.1f}")
print(f"breakdown field                   {breakdown_field/1e8:.0f} MV/cm")
print(f"resistance-area product           {resistance_area*1e12:.0f} ohm um^2")
print(f"pulse length                      {pulse*1e9:.1f} ns")
print(f"driver resistance                 {driver_resistance/1e3:.1f} kohm")
print(f"wire capacitance per length       {wire_cap_per_length*1e9:.1f} fF/um")
print(f"wire length                       {wire_length*1e6:.0f} um")
print(f"temperature                       {temperature:.0f} K")
print(f"density of states                 {states_per_ev_atom:.1f} /eV/atom")
print(f"lattice constant of electrode     {lattice_constant*1e9:.3f} nm")
print("MAIN ESTIMATE")
print(f"disk area                         {area*1e18:.0f} nm^2")
print(f"capacitance                       {cap*1e15:.4f} fF")
print(f"charging energy C V^2             {energy*1e15:.4f} fJ")
print(f"same energy in eV                 {energy/e:.0f} eV")
print(f"stored half                       {energy/2*1e15:.4f} fJ")
print(f"C V^2 if 50 nm were the radius    {4*energy*1e15:.3f} fJ")
print(f"charge on one plate               {electrons:.0f} electrons")
print(f"barrier field                     {field/1e8:.2f} MV/cm")
print(f"field / breakdown field           {field/breakdown_field:.2f}")
print("CIRCUIT INTEGRATION (units of C V^2)")
print(f"constant resistor: supply, heat   {linear[1]:.4f}, {linear[2]:.4f}")
print(f"nonlinear switch: supply, heat    {switched[1]:.4f}, {switched[2]:.4f}")
print("NEGLECTED EFFECTS")
print(f"edge factor, integral equation    {edge_numeric:.4f}")
print(f"edge factor, formula              {edge_formula:.4f}")
print(f"C V^2 with edge field             {energy*edge_numeric*1e15:.3f} fJ")
print(f"screening length                  {screening*1e9:.4f} nm")
print(f"screening factor, numerical       {screen_numeric:.4f}")
print(f"screening factor, formula         {screen_formula:.4f}")
print(f"C V^2 with screening              {energy*screen_numeric*1e15:.3f} fJ")
print(f"leakage resistance                {leak_resistance/1e3:.0f} kohm")
print(f"leakage current                   {voltage/leak_resistance*1e6:.2f} uA")
print(f"leakage energy in the pulse       {leak_energy*1e15:.2f} fJ")
print(f"leakage / charging energy         {leak_energy/energy:.1f}")
print(f"charging + leakage, formula       {(energy+leak_energy)*1e15:.2f} fJ")
print(f"charging + leakage, integrated    {total_simulated*1e15:.2f} fJ")
print(f"time when leakage = charging      {equal_time*1e12:.1f} ps")
print(f"RA for equality in the pulse      {equal_ra*1e12:.0f} ohm um^2")
print(f"thermal voltage noise             {noise*1e3:.2f} mV")
print(f"wire charging energy              {wire_energy*1e15:.2f} fJ")
print(f"wire length matching junction C   {equal_length*1e6:.2f} um")
print("tests ok")
```

Printed output:

```
INPUTS (material values are rough)
disk diameter                     50 nm
barrier thickness                 1.5 nm
voltage                           1.0 V
relative permittivity of MgO      9.8
breakdown field                   10 MV/cm
resistance-area product           500 ohm um^2
pulse length                      1.0 ns
driver resistance                 1.0 kohm
wire capacitance per length       0.2 fF/um
wire length                       10 um
temperature                       300 K
density of states                 1.5 /eV/atom
lattice constant of electrode     0.287 nm
MAIN ESTIMATE
disk area                         1963 nm^2
capacitance                       0.1136 fF
charging energy C V^2             0.1136 fJ
same energy in eV                 709 eV
stored half                       0.0568 fJ
C V^2 if 50 nm were the radius    0.454 fJ
charge on one plate               709 electrons
barrier field                     6.67 MV/cm
field / breakdown field           0.67
CIRCUIT INTEGRATION (units of C V^2)
constant resistor: supply, heat   1.0000, 0.5000
nonlinear switch: supply, heat    1.0000, 0.5000
NEGLECTED EFFECTS
edge factor, integral equation    1.1134
edge factor, formula              1.1094
C V^2 with edge field             0.126 fJ
screening length                  0.0209 nm
screening factor, numerical       0.7858
screening factor, formula         0.7857
C V^2 with screening              0.089 fJ
leakage resistance                255 kohm
leakage current                   3.93 uA
leakage energy in the pulse       3.93 fJ
leakage / charging energy         34.6
charging + leakage, formula       4.04 fJ
charging + leakage, integrated    4.02 fJ
time when leakage = charging      28.9 ps
RA for equality in the pulse      17287 ohm um^2
thermal voltage noise             6.04 mV
wire charging energy              2.00 fJ
wire length matching junction C   0.57 um
tests ok
```
